# Hole sweep-out and the gain ceiling of an n-type photoconductor: test program

```python
"""
Gain of a uniformly illuminated n-type photoconductor with hole sweep-out.

Result under test: for a quasi-neutral bar at low injection, with constant
mobilities and excess holes held at zero at both contacts,
    gain = (1 + b) * theta,  b = mu_n / mu_p,  theta < 1/2,
and theta -> 1/2 when u >> 1 and u >> a, so that gain -> (1 + b)/2.
Quasi-neutrality needs a transit time long beside the dielectric relaxation
time, so this is not the limit of unbounded voltage.
Symbols:
    theta = (hole drift velocity) * (mean excess hole density) / (G L)
    u = q V / (k T)          bias in thermal voltages
    a = L^2 / (D_p tau)      recombination strength
    G = generation rate, L = length, tau = lifetime, D_p = hole diffusivity
Scaled units: length L, potential kT/q, time L^2/D_p; density n0 in the full
device and G L^2/D_p in the hole equation.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import spsolve


def bernoulli(x):
    return x / np.expm1(x)


def theta_closed(u, a):
    """Closed-form storage factor of the ambipolar hole equation."""
    s = np.sqrt(u * u + 4 * a)
    k_plus = (u + s) / 2
    k_minus = -a / k_plus
    c = np.expm1(k_minus) * np.expm1(-k_plus) / (-np.expm1(-s))
    return (u / a) * (1 - s * c / a)


def hole_profile(u, a, exit_speed=1e12, cells=2000):
    """Finite-volume solution of p'' - u p' - a p + 1 = 0, p(0) = 0.
    Holes leave the cathode with flux exit_speed * p(1)."""
    h = 1.0 / cells
    up, down = bernoulli(-u * h) / h, bernoulli(u * h) / h
    bands = np.zeros((3, cells))
    bands[0, 1:] = -down
    bands[1, :] = up + down + a * h
    bands[2, :-1] = -up
    bands[1, -1] = exit_speed + down + a * h / 2
    source = np.full(cells, h)
    source[-1] = h / 2
    p = np.concatenate(([0.0], solve_banded((1, 1), bands, source)))
    return np.linspace(0, 1, cells + 1), p


def mean_value(y):
    return (y.sum() - (y[0] + y[-1]) / 2) / (len(y) - 1)


def full_device_gain(u, a, b, gen, debye, p0, sat=0.0, cells=2000):
    """Gain from Poisson + electron + hole continuity, fully nonlinear.
    sat = mu_p (kT/q) / (L v_sat); zero means constant mobilities."""
    h = 1.0 / cells
    m = cells - 1

    def fluxes(state):
        psi = np.concatenate(([u], state[0], [0.0]))
        n = np.concatenate(([1.0], state[1], [1.0]))
        p = np.concatenate(([p0], state[2], [p0]))
        d = psi[1:] - psi[:-1]
        field = -d / h
        b_pos, b_neg = bernoulli(d), bernoulli(-d)
        f_p = (p[:-1] * b_pos - p[1:] * b_neg) / h / (1 + sat * field)
        f_n = b * (n[:-1] * b_neg - n[1:] * b_pos) / h
        f_n = f_n / (1 + b * sat * field)
        return d, f_n, f_p

    def residual(state, light):
        d, f_n, f_p = fluxes(state)
        net = light - a * (state[2] - p0)
        charge = state[2] - state[1] + 1 - p0
        return np.array([debye**2 * (d[1:] - d[:-1]) / h**2 + charge,
                         (f_n[1:] - f_n[:-1]) / h - net,
                         (f_p[1:] - f_p[:-1]) / h - net])

    node = np.arange(m)
    x = (node + 1) * h
    dark = np.array([u * (1 - x), np.ones(m), np.full(m, p0)])
    assert np.max(np.abs(residual(dark, 0.0))) < 1e-4
    state = dark.copy()
    step = 1e-30
    converged = False
    for _ in range(40):
        rows, cols, vals = [], [], []
        for colour in range(3):
            target = node + (colour - node + 1) % 3 - 1
            ok = (target >= 0) & (target < m)
            for var in range(3):
                shifted = state.astype(complex)
                shifted[var, colour::3] += 1j * step
                slope = residual(shifted, gen).imag / step
                for eq in range(3):
                    rows.append(3 * node[ok] + eq)
                    cols.append(3 * target[ok] + var)
                    vals.append(slope[eq, ok])
        jac = csc_matrix((np.concatenate(vals),
                          (np.concatenate(rows), np.concatenate(cols))),
                         shape=(3 * m, 3 * m))
        change = spsolve(jac, -residual(state, gen).T.ravel())
        state = state + change.reshape(m, 3).T
        if np.max(np.abs(change)) < 1e-9:
            converged = True
            break
    assert converged
    _, fn1, fp1 = fluxes(state)
    _, fn0, fp0 = fluxes(dark)
    return np.mean((fp1 - fn1) - (fp0 - fn0)) / gen


# ---- example: rough values, lightly doped n-type silicon film ----
q, kB = const.e, const.k
T = 300.0                    # K
L = 100e-4                   # cm
film = 10e-4                 # cm, thickness
width = 100e-4               # cm
n0, ni = 3e14, 1e10          # cm^-3
mu_n, mu_p = 1400.0, 450.0   # cm2/Vs
tau = 5e-6                   # s
G = 1e19                     # cm^-3 s^-1
V = 5.0                      # V
v_sat = 1e7                  # cm/s
eps = 11.7 * const.epsilon_0 / 100   # F/cm
wavelength = 850e-9          # m

Vt = kB * T / q
b = mu_n / mu_p
Dp = mu_p * Vt
a = L**2 / (Dp * tau)
u = V / Vt
E = V / L
v_p = mu_p * E
t_p = L / v_p
ceiling = (1 + b) / 2
gen = G * L**2 / (Dp * n0)
debye_cm = np.sqrt(eps * Vt / (q * n0))
debye = debye_cm / L
p0 = (ni / n0)**2
sat = mu_p * Vt / (L * v_sat)

# ---- hole equation: closed form, strict bound, loss identity ----
worst = 0.0
for uu in (0.5, 5.0, 50.0, u):
    for aa in (0.3, a, 30.0):
        x, p = hole_profile(uu, aa)
        th = uu * mean_value(p)
        worst = max(worst, abs(th / theta_closed(uu, aa) - 1))
        assert p.min() >= 0 and th < 0.5
        loss_diff = (p[1] - p[0]) / x[1]
        loss_rec = aa * mean_value((1 - x) * p)
        assert abs(th - (0.5 - loss_diff - loss_rec)) < 1e-3
assert worst < 3e-4
for uu in (1.0, 10.0, 100.0):
    _, p = hole_profile(uu, 0.0)
    langevin = 1 / np.tanh(uu / 2) - 2 / uu
    assert abs(uu * mean_value(p) / (langevin / 2) - 1) < 1e-3
for uu in (500.0, 2000.0):
    approach = 0.5 * (1 - (2 + a / 3) / uu)
    assert abs(theta_closed(uu, a) - approach) < 2 * (1 + a)**2 / uu**2

x, p = hole_profile(u, a)
theta = u * mean_value(p)
loss_diff = (p[1] - p[0]) / x[1]
loss_rec = a * mean_value((1 - x) * p)
mid_ratio = p[len(p) // 2] / (0.5 / u)
assert abs(mid_ratio - 1) < 0.02

# ---- imperfect cathodes ----
theta_block = u * mean_value(hole_profile(u, a, 0.0)[1])
assert abs(theta_block / (u / a) - 1) < 0.02
theta_fast = u * mean_value(hole_profile(u, a, 1e6 * L / Dp)[1])
theta_slow = u * mean_value(hole_profile(u, a, 1e3 * L / Dp)[1])
assert abs(theta_fast / theta - 1) < 0.01
assert theta_slow > 0.5


# ---- full device against the derived gain ----
def gain_const(volt):
    return (1 + b) * theta_closed(volt / Vt, a)


def velocities(volt):
    e = volt / L
    return (mu_n * e / (1 + mu_n * e / v_sat),
            mu_p * e / (1 + mu_p * e / v_sat))


def gain_sat(volt):
    vn, vp = velocities(volt)
    slow = vp / (mu_p * volt / L)
    return (1 + vn / vp) * theta_closed(volt / Vt, a / slow)


gain = gain_const(V)
full_low = full_device_gain(0.2 / Vt, a, b, gen / 100, debye, p0)
full_5 = full_device_gain(u, a, b, gen, debye, p0)
full_5_strong = full_device_gain(u, a, b, 100 * gen, debye, p0)
full_20_sat = full_device_gain(20 / Vt, a, b, gen, debye, p0, sat)
assert abs(full_low / gain_const(0.2) - 1) < 0.01
assert abs(full_5 / gain - 1) < 0.01
assert abs(full_5_strong / full_5 - 1) < 0.02
assert abs(full_20_sat / gain_sat(20.0) - 1) < 0.02
assert abs(full_20_sat / gain_const(20.0) - 1) > 0.05

scan = np.geomspace(0.05, 200, 4000)
scan_gain = np.array([gain_sat(w) for w in scan])
best = int(np.argmax(scan_gain))
assert 0 < best < len(scan) - 1

# ---- sizes of neglected effects ----
area = film * width
photo_current = q * G * L * area * gain
dark_current = q * n0 * mu_n * E * area
heat = q * n0 * mu_n * E**2 * film
rise = heat * (2e-4 / 0.014 + 500e-4 / 1.5)
photon = const.h * const.c / wavelength
relax = eps / (q * n0 * mu_n)

print(f"length {L*1e4:.0f} um, film {film*1e4:.0f} um, width {width*1e4:.0f} um")
print(f"temperature {T:.0f} K, thermal voltage {Vt*1e3:.2f} mV")
print(f"n0 {n0:.1e} cm^-3, p0 {p0*n0:.1e} cm^-3")
print(f"mobilities: electron {mu_n:.0f}, hole {mu_p:.0f} cm2/Vs")
print(f"mobility ratio b {b:.3f}; hole diffusivity {Dp:.2f} cm2/s")
print(f"lifetime {tau*1e6:.1f} us; generation {G:.1e} cm^-3 s^-1")
print(f"bias {V:.1f} V, field {E:.0f} V/cm")
print(f"u = qV/kT {u:.1f}; a = L^2/(Dp tau) {a:.3f}")
print(f"hole velocity {v_p:.3e} cm/s, transit time {t_p*1e9:.1f} ns")
print(f"gain ceiling (1+b)/2 {ceiling:.3f}")
print(f"gain at {V:.0f} V, closed form {gain:.3f}")
print(f"gain at {V:.0f} V, large-u formula {ceiling*(1-(2+a/3)/u):.3f}")
print(f"gain if no hole were swept out {(1+b)*u/a:.0f}")
print(f"theta {theta:.4f}; loss to anode diffusion {loss_diff:.5f}")
print(f"loss to recombination {loss_rec:.5f}")
print(f"mid-bar hole density / (G t_p/2) {mid_ratio:.4f}")
print(f"worst relative error, closed form vs numerics {worst:.1e}")
for volt in (0.05, 0.2, 1.0, 5.0, 20.0, 100.0):
    print(f"{volt:6.2f} V: quasi-neutral gain, constant mobility {gain_const(volt):.3f}, "
          f"saturating velocity {gain_sat(volt):.3f}")
print(f"largest gain with saturation {scan_gain[best]:.3f} "
      f"at {scan[best]:.1f} V")
print(f"full device, 0.2 V, G/100: gain {full_low:.3f}")
print(f"full device, 5 V: gain {full_5:.3f}")
print(f"full device, 5 V, 100 G: gain {full_5_strong:.3f}")
print(f"full device, 20 V, saturating velocity: gain {full_20_sat:.3f}")
print(f"peak injection G t_p/n0 {G*t_p/n0:.2e}; at 100 G {100*G*t_p/n0:.3f}")
print(f"theta, cathode exit speed 1e6 cm/s {theta_fast:.4f}")
print(f"weak-light theta, cathode exit speed 1e3 cm/s {theta_slow:.3f}")
print(f"weak-light theta, hole-blocking cathode {theta_block:.1f}")
print(f"Debye length {debye_cm*1e4:.3f} um")
print(f"cathode layer width kT/(qE) {Vt/E*1e4:.3f} um")
print(f"dielectric relaxation time {relax*1e12:.1f} ps")
print(f"saturation velocity used {v_sat:.1e} cm/s")
print(f"photocurrent {photo_current*1e6:.3f} uA")
print(f"dark current {dark_current*1e6:.0f} uA")
print(f"absorbed light at {wavelength*1e9:.0f} nm "
      f"{G*film*photon*1e3:.2f} mW/cm2")
print(f"Joule heat {heat:.1f} W/cm2, temperature rise {rise:.2f} K")
print(f"field / rough breakdown field of 3e5 V/cm {E/3e5:.1e}")
print("all good")
```

Running it gives:

```
length 100 um, film 10 um, width 100 um
temperature 300 K, thermal voltage 25.85 mV
n0 3.0e+14 cm^-3, p0 3.3e+05 cm^-3
mobilities: electron 1400, hole 450 cm2/Vs
mobility ratio b 3.111; hole diffusivity 11.63 cm2/s
lifetime 5.0 us; generation 1.0e+19 cm^-3 s^-1
bias 5.0 V, field 500 V/cm
u = qV/kT 193.4; a = L^2/(Dp tau) 1.719
hole velocity 2.250e+05 cm/s, transit time 44.4 ns
gain ceiling (1+b)/2 2.056
gain at 5 V, closed form 2.028
gain at 5 V, large-u formula 2.028
gain if no hole were swept out 462
theta 0.4933; loss to anode diffusion 0.00517
loss to recombination 0.00148
mid-bar hole density / (G t_p/2) 0.9977
worst relative error, closed form vs numerics 8.5e-06
  0.05 V: quasi-neutral gain, constant mobility 0.539, saturating velocity 0.539
  0.20 V: quasi-neutral gain, constant mobility 1.412, saturating velocity 1.410
  1.00 V: quasi-neutral gain, constant mobility 1.919, saturating velocity 1.906
  5.00 V: quasi-neutral gain, constant mobility 2.028, saturating velocity 1.960
 20.00 V: quasi-neutral gain, constant mobility 2.049, saturating velocity 1.818
100.00 V: quasi-neutral gain, constant mobility 2.054, saturating velocity 1.439
largest gain with saturation 1.968 at 3.2 V
full device, 0.2 V, G/100: gain 1.412
full device, 5 V: gain 2.028
full device, 5 V, 100 G: gain 2.030
full device, 20 V, saturating velocity: gain 1.822
peak injection G t_p/n0 1.48e-03; at 100 G 0.148
theta, cathode exit speed 1e6 cm/s 0.4945
weak-light theta, cathode exit speed 1e3 cm/s 1.635
weak-light theta, hole-blocking cathode 111.9
Debye length 0.236 um
cathode layer width kT/(qE) 0.517 um
dielectric relaxation time 15.4 ps
saturation velocity used 1.0e+07 cm/s
photocurrent 0.325 uA
dark current 336 uA
absorbed light at 850 nm 2.34 mW/cm2
Joule heat 16.8 W/cm2, temperature rise 0.80 K
field / rough breakdown field of 3e5 V/cm 1.7e-03
all good
```
